# Why the Equilibrium Conversion of Gallium Monochloride Hardly Depends on Inlet Pressure, part 1

(Sections cited here and not found follow in the second part.)

## First half: the law and its accuracy

### The decision that hangs on it

Someone calculating the growth of gallium nitride from gallium monochloride wants to know how much nitride the gas can deposit at each of several monochloride flows. Either the chemical equilibrium is solved afresh for every flow, or it is solved once and the same converted fraction is used throughout. The second way is permitted if the fraction does not depend on the inlet pressure of the monochloride. These notes show when that is so, how large the error is, and what spoils it.

The deposition reaction is

$$\mathrm{GaCl(g)+NH_3(g)\rightleftharpoons GaN(s)+HCl(g)+H_2(g)}.\tag{1}$$

Under the conditions stated below, the fraction of GaCl converted at equilibrium approaches a limit that contains the pressures of ammonia and hydrogen, but not that of GaCl. The independence belongs to this limit. At any finite excess of ammonia and hydrogen there is a small remaining dependence, which will be calculated.

### Conventions and assumptions

All gases are ideal. Temperature $T$ and total pressure $P_{\rm tot}$ are constant. The solid is pure GaN, and reaction (1) is at first the only reaction allowed.

The last assumption matters for ammonia. At growth temperatures, full equilibrium would break up nearly all of it into nitrogen and hydrogen. That breakup is slow enough for much ammonia to survive in a reactor, and here it is taken as frozen. The word "equilibrium" therefore means equilibrium of reaction (1) in a gas whose ammonia does not otherwise decompose.

The inlet partial pressures, meaning those of the mixed gas before reaction (1) has begun, are

- $p$ for GaCl,
- $A$ for NH$_3$,
- $H$ for H$_2$.

No HCl is fed. The rest of the gas is nitrogen, which takes no part. When $p$ is varied, $A$, $H$, $T$ and $P_{\rm tot}$ are held fixed, and the nitrogen makes up the difference. The converted fraction $x$ is the number of GaCl molecules that have reacted divided by the number fed.

### From the Gibbs energy to the equilibrium condition

At constant temperature and pressure, equilibrium is the minimum of the Gibbs energy $G$. Let $n_i$ be the amount of gas $i$ in moles, $n$ the total amount of gas, $n_s$ the amount of solid, and $P_i=n_iP_{\rm tot}/n$ the partial pressure. Then

$$G=n_s\mu_s+\sum_i n_i\left[\mu_i^\circ+RT\ln\frac{P_i}{P^\circ}\right],\tag{2}$$

where $R$ is the gas constant, $\mu_s$ is the chemical potential of the solid, and $\mu_i^\circ$ is that of gas $i$ at the standard pressure $P^\circ$.

Let the reaction advance by $d\xi$ moles. The amounts of GaCl and NH$_3$ fall by $d\xi$, and those of GaN, HCl and H$_2$ rise by $d\xi$. Differentiating (2) gives two kinds of term. The first comes from the changes of the amounts themselves. The second comes from the change of the logarithms:

$$RT\sum_i n_i\,d\ln\frac{n_i}{n}
=RT\left(\sum_i dn_i-\frac{dn}{n}\sum_i n_i\right)
=RT(dn-dn)=0.$$

The second kind vanishes, so that

$$\frac{dG}{d\xi}=\Delta G^\circ+RT\ln\frac{P_{\rm HCl}P_{\rm H_2}}{P_{\rm GaCl}P_{\rm NH_3}},\tag{3}$$

with

$$\Delta G^\circ=\mu_s+\mu^\circ_{\rm HCl}+\mu^\circ_{\rm H_2}-\mu^\circ_{\rm GaCl}-\mu^\circ_{\rm NH_3}.$$

The standard pressure has dropped out, since it occurs twice above and twice below the fraction line. Setting (3) to zero gives

$$\frac{P_{\rm HCl}P_{\rm H_2}}{P_{\rm GaCl}P_{\rm NH_3}}=K,\qquad K=e^{-\Delta G^\circ/RT}.\tag{4}$$

The constant $K$ has no unit and depends on temperature alone.

This stationary point is the minimum. Two gas molecules are consumed and two are formed, so $n$ is constant, and the derivative of the logarithm in (3) is

$$\frac{1}{n_{\rm HCl}}+\frac{1}{n_{\rm H_2}}+\frac{1}{n_{\rm GaCl}}+\frac{1}{n_{\rm NH_3}}>0.$$

The slope of $G$ thus rises steadily with $\xi$. At the start there is no HCl, the logarithm tends to $-\infty$, and $G$ falls as the reaction begins. When GaCl or NH$_3$ is nearly used up, the logarithm tends to $+\infty$. The slope passes through zero once. In this one-reaction model some solid is therefore deposited at every $p>0$, which justifies treating the solid as present.

### Balancing the atoms

Because $n$ does not change, each partial pressure is proportional to its own amount, with the same factor before and after reaction. A converted fraction $x$ removes $xp$ from the pressure of GaCl. It removes the same from ammonia and adds the same to HCl and to hydrogen:

$$P_{\rm GaCl}=(1-x)p,\quad P_{\rm HCl}=xp,\quad P_{\rm NH_3}=A-xp,\quad P_{\rm H_2}=H+xp.\tag{5}$$

Inserting these in (4),

$$K=\frac{xp\,(H+xp)}{(1-x)p\,(A-xp)}.$$

One factor $p$ stands above and one below the fraction line. They cancel, and after rearrangement

$$\frac{x}{1-x}=K\,\frac{A-xp}{H+xp}.\tag{6}$$

No approximation has been made in this step. What remains of $p$ appears only in the product $xp$, which is the amount of ammonia used and of hydrogen made.

Equation (6) also shows what the total pressure does. If $p$, $A$ and $H$ are all multiplied by one factor, that factor cancels on the right. At fixed composition, the conversion in this model does not depend on total pressure.

### The limit of large excess

Large excess means $p\ll A$ and $p\ll H$. Since $x<1$, the product $xp$ is then negligible beside both. Equation (6) becomes

$$\frac{x_0}{1-x_0}=r,\qquad r=\frac{KA}{H}.\tag{7}$$

To solve for $x_0$, multiply by $1-x_0$, which gives $x_0=r-rx_0$. Collecting terms, $(1+r)x_0=r$, and hence

$$\boxed{x_0=\frac{r}{1+r}=\frac{KA}{H+KA}.}\tag{8}$$

The inlet pressure $p$ is absent. Physically, the large reservoir of ammonia and hydrogen fixes the ratio $P_{\rm HCl}/P_{\rm GaCl}$ at the value $r$. Each chlorine atom enters in GaCl and ends in either GaCl or HCl. A fixed ratio between the two carriers is therefore a fixed division of the chlorine, however much of it there is. The gallium deposited, expressed as a pressure, is $x_0p$ and is proportional to the feed.

If $r\ll1$, then $x_0\approx r$ and little is converted. If $r\gg1$, the unconverted part is $1-x_0=1/(1+r)\approx1/r$. More ammonia raises the conversion, and more hydrogen lowers it.

Without an excess of hydrogen the independence can fail, but only when $p$ is not small beside $KA$. Suppose no hydrogen is fed, while ammonia remains in excess. With $H=0$, equation (6) gives

$$\frac{x^2}{1-x}\approx\frac{KA}{p}.$$

Now $x$ depends on $p$ through the ratio $p/(KA)$ and tends to one as $p$ falls. The reaction must itself supply the hydrogen that opposes it, and a dilute feed supplies little. For $p\ll KA$ the result is $x\approx1-p/(KA)$, close to the value $x_0=1$ that (8) gives at $H=0$, so a plateau survives. The dependence becomes strong when $p$ is comparable to $KA$, which with ammonia in excess requires a small $K$. With $A=200$ Torr, equation (6) gives $x=0.995$ and $0.953$ at $p=0.5$ and 5 Torr for $K=0.5$, but $0.83$ and $0.46$ for $K=0.01$. The condition on hydrogen is therefore $p\ll H+KA$ rather than $p\ll H$.

### The exact fraction

For finite excess, multiply out (6):

$$Hx+px^2=K(1-x)(A-xp)=KA-KAx-Kpx+Kpx^2.$$

Moving everything to the left,

$$(1-K)p\,x^2+(H+KA+Kp)\,x-KA=0.\tag{9}$$

At $x=0$ the left side is $-KA<0$. At $x=1$ it is

$$(1-K)p+H+KA+Kp-KA=p+H>0.$$

A quadratic or linear function that changes sign between two points has one root between them, so one root lies between 0 and 1. With $b=H+KA+Kp$, the usual formula gives

$$x=\frac{-b+\sqrt{b^2+4(1-K)pKA}}{2(1-K)p}.$$

The plus sign gives the root that stays finite as $p\to0$. Multiplying numerator and denominator by $b+\sqrt{\cdots}$ turns the numerator into $4(1-K)pKA$, and the common factor $2(1-K)p$ cancels:

$$x=\frac{2KA}{b+\sqrt{b^2+4(1-K)pKA}}.\tag{10}$$

This form also holds at $K=1$, where (9) is linear. As $p\to0$ it becomes $2KA/(2b)$ with $b=H+KA$, in agreement with (8).

### Direction and size of the error

The sign of the error follows from (6) without solving it. Since $xp>0$, the numerator is smaller than $A$ and the denominator larger than $H$. Therefore $x/(1-x)<r$, and

$$x<x_0.$$

Moreover, $x$ falls whenever $p$ rises. Suppose instead that $p$ rose while $x$ stayed the same or rose. Then $xp$ would rise, the right side of (6) would fall, and $x$ would have to fall, which contradicts the supposition.

A lower bound follows from $xp<x_0p$. The right side of (6) decreases as $xp$ grows, so replacing $xp$ by $x_0p$ makes it too small. For $x_0p<A$,

$$x>\frac{K(A-x_0p)}{H+x_0p+K(A-x_0p)}.\tag{11}$$

For a quick estimate, expand (6) to first order in $p$. In the small corrections $xp$ may be replaced by $x_0p$:

$$\ln\frac{x}{1-x}-\ln r=\ln\left(1-\frac{xp}{A}\right)-\ln\left(1+\frac{xp}{H}\right)\approx-x_0p\left(\frac1A+\frac1H\right).$$

The derivative of $\ln[x/(1-x)]$ is $1/x+1/(1-x)=1/[x(1-x)]$. A small change of the logarithm thus changes $x$ by $x_0(1-x_0)$ times that amount, and

$$x\approx x_0\left[1-x_0(1-x_0)\left(\frac pA+\frac pH\right)\right].\tag{12}$$

The factor $x_0$ in front of $(1-x_0)$ says that little is taken from the reservoir when little is converted. The factor $1-x_0$ says that a nearly complete conversion responds weakly to a change of the ratio in (7). Their product is at most $1/4$.

### Worked example: the plateau

Take $T=1300$ K, $P_{\rm tot}=760$ Torr, $A=200$ Torr, $H=400$ Torr and $p=5$ Torr. The constant $K=0.5$ is a model value, not a measured result, and even its order of magnitude is uncertain. It corresponds to a formation enthalpy of GaN near $-110$ kJ/mol, for which an estimate at 1300 K gives $K$ of about 0.3 to 0.8. The value near $-157$ kJ/mol that is also quoted gives $K$ of about 20 to 140 and $x_0$ above 0.9. Then

$$r=\frac{0.5\times200}{400}=0.25,\qquad x_0=\frac{0.25}{1.25}=0.20.$$

The relative shift from (12) is

$$-0.20\times0.80\left(\frac5{200}+\frac5{400}\right)=-0.16\times0.0375=-0.0060.$$

The estimate is $x=0.1988$. The exact formula has $b=400+100+2.5=502.5$ Torr and gives

$$x=\frac{200}{502.5+\sqrt{502.5^2+1000}}=0.1988.$$

About 0.99 Torr of the 5 Torr is converted.

The values of $x$ below come from direct numerical minimisation of the Gibbs energy (2). The chosen $K$ enters only through $\Delta G^\circ=-RT\ln K$; neither the mass-action condition in (4) nor formula (10) is used. Extra digits are kept to show the small differences.

| $p$ (Torr) | $x$ | lower bound (11) |
|---:|---:|---:|
| 0.5 | 0.19988 | 0.19988 |
| 5 | 0.19881 | 0.19880 |
| 20 | 0.19533 | 0.19522 |
| 100 | 0.17891 | 0.17647 |

Between 0.5 and 20 Torr the feed grows fortyfold, while $x$ falls by 2.3% of its first value. At 100 Torr, $x$ is 10.5% below $x_0$. There the reaction uses 17.9 Torr of ammonia and makes as much hydrogen, so the reservoir is no longer constant. The first-order estimate at this point is 0.176. It overstates the fall and lies below the bound (11).

## Second half: what spoils the law

### Symbols and results carried over

The inlet pressures of GaCl, ammonia and hydrogen are $p$, $A$ and $H$. The equilibrium constant of reaction (1) is $K$, and $x$ is the converted fraction of GaCl. With no HCl fed and with $p\ll A,H$,

$$\frac{P_{\rm HCl}}{P_{\rm GaCl}}=r=\frac{KA}{H},\qquad x_0=\frac{r}{1+r},\qquad 1-x_0=\frac1{1+r}.$$

The example has $T=1300$ K, $A=200$ Torr, $H=400$ Torr, $K=0.5$, $r=0.25$ and $x_0=0.20$. At the reference inlet $p=5$ Torr, the finite excess gives $x=0.1988$. Percentage changes at this inlet are relative to 0.1988 unless stated otherwise.

### Hydrogen chloride in the feed

Let HCl enter with inlet pressure $h$. Its equilibrium pressure is then $h+xp$ instead of $xp$. Ammonia and hydrogen remain in large excess, so the ratio of the two chlorine carriers is still $r$:

$$\frac{h+xp}{(1-x)p}=r.$$

Multiply by $1-x$ and divide the left numerator by $p$:

$$\frac hp+x=r-rx.$$

Collecting the terms in $x$ gives $(1+r)x=r-h/p$. Division by $1+r$ then yields

$$x=x_0-(1-x_0)\frac hp.\tag{13}$$

If $h$ is fixed, $x$ depends on $p$, because a given amount of HCl weighs more heavily against a small GaCl feed. The independence is lost even though the excess of ammonia and hydrogen is perfect.

Deposition requires $x>0$, or $p>h/r$. Below this threshold $x$ is negative. This means that HCl removes nitride already present and forms GaCl. If no nitride is present, there is nothing to remove, and equation (13) does not apply.

With $h=0.25$ Torr, the threshold is $0.25/0.25=1.0$ Torr. At $p=2$ Torr,

$$x=0.20-0.80\times\frac{0.25}{2}=0.10.$$

At 5 Torr the result is 0.16, and at 10 Torr it is 0.18. At 0.5 Torr it is $-0.20$, which is etching. These four values are for the excess limit.

The deposited amount shows the same thing in another form. Multiplying (13) by $p$,

$$xp=x_0p-(1-x_0)h.$$

At fixed $h$ this is still a straight line in $p$, with the same slope $x_0$ as before. It no longer passes through the origin, so the ratio of deposit to feed is not constant.

There is one kind of HCl feed that leaves the independence intact. GaCl is made by passing HCl over liquid gallium, and some HCl may pass through unreacted. If the unreacted HCl is a constant share $\varphi=h/p$ of the GaCl, equation (13) becomes

$$x=x_0-(1-x_0)\varphi,$$

which contains no $p$. For $\varphi=0.05$ this is $0.20-0.80\times0.05=0.16$ at every $p$ in the excess limit. The condition "no HCl fed" is therefore sufficient for independence but not strictly necessary. It is necessary for the particular value $x_0$. Whether $\varphi$ is constant depends on the source: if its efficiency changes with flow, $\varphi$ changes too, and so does $x$.

The source also makes hydrogen, by $\mathrm{Ga+HCl\to GaCl+\tfrac12H_2}$. Here $H$ is understood to include it. If it were left out of $H$, the error would be $p/2=2.5$ Torr in 400 Torr. From (8), $d\ln x_0/d\ln H=-(1-x_0)$, so $x_0$ would be too high by about $0.80\times2.5/400=0.5\%$.

With ammonia and hydrogen in large excess and no HCl fed, the converted fraction of GaCl is nearly independent of its inlet pressure; a fixed HCl feed destroys this independence, while a constant HCl share only lowers the fraction. It remains to show why the stoichiometry matters, how gallium vapour, trichloride, ammonia loss and temperature affect the result, and when one fraction may be used for a series of flows.
